# KAK decomposition of two-qubit gates and the minimal CNOT count

## What fails without it

A compiler that gives every two-qubit gate the same three-CNOT template spends three CNOTs on the controlled-$S$ gate $\mathrm{diag}(1,1,1,i)$, which needs two. One that recognises two-CNOT gates by a vanishing imaginary part of the first Makhlin invariant accepts SWAP, which needs three. One that diagonalises only the real part of the matrix $m$ defined below can break down on the two-CNOT gates themselves. The scheme here avoids all three faults.

## Statement and conventions

The first qubit is the left tensor factor, $X,Y,Z$ are Pauli matrices, and $XX$ means $X\otimes X$. A subscript names the qubit acted on. Angles are in radians; everything else is dimensionless. Define

$$N(a,b,c)=e^{i(a\,XX+b\,YY+c\,ZZ)} .$$

Every $U\in U(4)$ can be written

$$U=e^{i\alpha}(A_1\otimes A_2)\,N(a,b,c)\,(B_1\otimes B_2),\qquad A_j,B_j\in SU(2),$$

with a unique point in the Weyl chamber $\pi/4\ge a\ge b\ge|c|$, where $c\ge0$ if $a=\pi/4$. With free one-qubit gates, no ancilla and exact synthesis, the least number of CNOTs is 0 at $(0,0,0)$, 1 at $(\pi/4,0,0)$, 2 elsewhere on $c=0$, and 3 for $c\ne0$.

## The magic basis

Let $\Phi^\pm=(|00\rangle\pm|11\rangle)/\sqrt2$ and $\Psi^\pm=(|01\rangle\pm|10\rangle)/\sqrt2$. The unitary $Q$ has columns $\Phi^+,\ i\Psi^+,\ \Psi^-,\ i\Phi^-$. The $YY$ eigenvalues of $\Phi^+,\Psi^+,\Psi^-,\Phi^-$ are $-1,1,-1,1$, and each factor $i$ contributes $i^2=-1$ to a transpose product, so

$$Q^T(YY)Q=-1 .$$

Hence $Q^T\,YY=-Q^\dagger$ and, by complex conjugation ($YY$ is real), $YY\,Q^*=-Q$.

For $A\in SU(2)$, $Y\sigma^*Y=-\sigma$ for each Pauli matrix gives $A^*=YAY$. Thus $K=A\otimes B$ obeys $K^*=YY\,K\,YY$, and $R=Q^\dagger KQ$ obeys

$$R^*=Q^TK^*Q^*=(Q^T\,YY)\,K\,(YY\,Q^*)=Q^\dagger KQ=R .$$

So $R$ is real and unitary with determinant 1: it lies in $SO(4)$. The map $(A,B)\mapsto R$ has the finite kernel $\pm(1,1)$, so its image is a closed six-dimensional subgroup of the connected six-dimensional group $SO(4)$, hence all of it. An orthogonal $O$ with $\det O=-1$ is not a product gate: a product would give $O=e^{i\chi}R$ with both matrices real, so $e^{i\chi}=\pm1$ and $\det O=+1$.

The Bell states are eigenvectors of $XX,YY,ZZ$. In the order of the columns of $Q$, the phases of $N$ are

$$\delta=(a-b+c,\ \ a+b-c,\ -a-b-c,\ -a+b+c),\qquad \sum_j\delta_j=0. \tag{1}$$

## The decomposition

Divide $U$ by $e^{i\arg(\det U)/4}$, so that its determinant is 1. Set $M=Q^\dagger UQ$ and $m=M^TM$. Since $m$ is symmetric and unitary, $m^\dagger=m^*$ and

$$1=mm^*=(\mathrm{Re}\,m)^2+(\mathrm{Im}\,m)^2+i[\mathrm{Im}\,m,\mathrm{Re}\,m].$$

The imaginary part vanishes, so the two real symmetric matrices commute and share a real orthogonal eigenbasis: $m=Pe^{i\varphi}P^T$. Flip one column if needed to make $\det P=1$.

Take $\delta=\varphi/2$. Because $\det m=1$, $\sum\varphi_j$ is a multiple of $2\pi$ and $\sum\delta_j$ a multiple of $\pi$. Adding a multiple of $\pi$ to $\delta_1$ leaves $e^{2i\delta}$ unchanged and makes the sum zero. Now let $O=MPe^{-i\delta}$. Then

$$O^TO=e^{-i\delta}P^TmPe^{-i\delta}=1 .$$

Since also $O^\dagger O=1$, $O^T=O^\dagger$, so $O$ is real; its determinant is 1. Therefore

$$U\propto(QOQ^\dagger)\,(Qe^{i\delta}Q^\dagger)\,(QP^TQ^\dagger).$$

The outer factors are local and the middle one is $N$. Inverting (1),

$$a=\tfrac12(\delta_1+\delta_2),\quad b=\tfrac12(\delta_2+\delta_4),\quad c=\tfrac12(\delta_1+\delta_4). \tag{2}$$

To split a local $K$ into its factors, reorder $K_{i_1i_2,j_1j_2}$ into a matrix with row $(i_1j_1)$ and column $(i_2j_2)$. It has rank one. In its singular value decomposition $u\,s\,v^\dagger$, the first column of $u$ and the first row of $v^\dagger$, reshaped to $2\times2$ and multiplied by $\sqrt2$, are the two factors up to phases.

**Degenerate spectra.** For $c=0$, (1) gives $\delta=\pm(a-b),\pm(a+b)$. The eigenvalues $\cos2\delta_j$ of $\mathrm{Re}\,m$ then coincide in pairs although those of $m$ generally differ, so an eigensolver may return mixed vectors. Another choice of the fourth root of $\det U$ either leaves $m$ unchanged or sends $m\to-m$, and does not help. Use instead $\cos\theta\,\mathrm{Re}\,m+\sin\theta\,\mathrm{Im}\,m$, with eigenvalues $\cos(\varphi_j-\theta)$ and differences

$$-2\sin\!\left(\tfrac{\varphi_i+\varphi_j}2-\theta\right)\sin\tfrac{\varphi_i-\varphi_j}2 .$$

Twice the magnitude of the second factor is the true separation of the eigenvalues of $m$, since $|e^{i\varphi_i}-e^{i\varphi_j}|=2|\sin\frac{\varphi_i-\varphi_j}2|$. The first vanishes at one $\theta$ modulo $\pi$ per pair. Six pairs give at most six bad angles, and each lies closer than $\pi/26$ to at most one of 13 angles spaced by $\pi/13$. At least seven grid angles therefore keep the first factor at $\sin(\pi/26)=0.1205$ or more.

To first order, rounding of size $\epsilon$ mixes two eigenvectors by $\epsilon$ over their eigenvalue difference. The resulting off-diagonal element of $m$ is this mixing times the true separation, at most about $\epsilon/0.12$ at a good angle, even for nearly equal eigenphases. The code keeps the angle with the smallest off-diagonal residual.

## Reduction to the chamber

Three local moves suffice; each updates the outer factors.

- **Shift.** $e^{i\pi XX/2}=i\,XX$ gives $N(a,b,c)=N(a-\pi/2,b,c)\,i\,XX$, and likewise for $b,c$.
- **Exchange.** $g=(\sigma_j+\sigma_k)/\sqrt2$ swaps $\sigma_j,\sigma_k$ under conjugation and reverses the third Pauli matrix. In $g\otimes g$ that sign is squared, so two coordinates swap.
- **Paired flip.** Conjugation by $\sigma_l\otimes1$ reverses the two coordinates other than $l$.

Shift each coordinate into $[-\pi/4,\pi/4]$, sort by magnitude, then make $a$ and $b$ nonnegative by flips that include $c$. If $a=\pi/4$ and $c<0$, shift $a$ to $-\pi/4$ and flip $a$ and $c$.

## Makhlin invariants and uniqueness

Define, for any $U\in U(4)$ and without normalising it,

$$G_1=\frac{(\mathrm{tr}\,m)^2}{16\det U},\qquad G_2=\frac{(\mathrm{tr}\,m)^2-\mathrm{tr}\,m^2}{4\det U}.$$

If $U\to e^{i\chi}K_1UK_2$ with $K_j\in SU(2)\otimes SU(2)$, then $m\to e^{2i\chi}R_2^TmR_2$ and $\det U\to e^{4i\chi}\det U$. Both quantities are unchanged.

For $U=N$, $\mathrm{tr}\,m=\mathrm{tr}\,N(2a,2b,2c)$. Expand this as a product of factors $\cos2a+i\sin2a\,XX$ and so on. Since $XX\cdot YY=(iZ)\otimes(iZ)=-ZZ$, the triple product is $XX\cdot YY\cdot ZZ=-1$; its coefficient $i^3$ turns this into $+i$. Single and double products are traceless. With $C=\cos2a\cos2b\cos2c$ and $S=\sin2a\sin2b\sin2c$,

$$\mathrm{tr}\,m=4(C+iS),\qquad G_1=(C+iS)^2. \tag{3}$$

Let $e_1,e_2,e_3$ be the elementary symmetric sums of $p=\sin^22a$, $q=\sin^22b$, $r=\sin^22c$. Then $C^2=1-e_1+e_2-e_3$ and $S^2=e_3$. Doubling the angles in (3), $\mathrm{tr}\,m^2=4(C'+iS')$ with $C'=(1-2p)(1-2q)(1-2r)=1-2e_1+4e_2-8e_3$ and $S'=8CS$. So

$$G_2=4(C^2-S^2)-C'+i(8CS-S')=3-2e_1=\cos4a+\cos4b+\cos4c .$$

Also $|G_1|=C^2+S^2=1-e_1+e_2$ and $\mathrm{Re}\,G_1=C^2-S^2=|G_1|-2e_3$. Hence

$$e_1=\tfrac12(3-G_2),\quad e_2=|G_1|-1+e_1,\quad e_3=\tfrac12(|G_1|-\mathrm{Re}\,G_1),$$

and $p\ge q\ge r$ are the ordered roots of $t^3-e_1t^2+e_2t-e_3=0$. They fix $a,b,|c|$. For $a<\pi/4$ all cosines in $C$ are positive, so $\mathrm{Im}\,G_1=2CS$ has the sign of $c$; at $a=\pi/4$ the convention fixes it. The invariants thus determine the chamber point, which proves uniqueness.

## Why the count is minimal

Let $C_{12}$ be the CNOT with control 1 and target 2. Writing it as $\exp[i\pi\frac{1-Z_1}2\frac{1-X_2}2]$,

$$C_{12}=e^{i\pi/4}e^{-i\pi Z_1/4}e^{-i\pi X_2/4}e^{i\pi Z_1X_2/4}.$$

A Hadamard $H$ on qubit 1 turns $Z_1X_2$ into $XX$. So either orientation of CNOT is locally $F=N(\pi/4,0,0)$. This settles counts 0 and 1.

**Two CNOTs give only $c=0$.** Consider $F(A\otimes B)F$, with Euler forms $A=e^{i\mu X}e^{i\beta Z}e^{i\mu'X}$ and $B=e^{i\nu X}e^{i\kappa Z}e^{i\nu'X}$. The $X$ rotations commute with $F$ and move outward. What remains is

$$Fe^{i(\beta Z_1+\kappa Z_2)}F=\left[Fe^{i(\beta Z_1+\kappa Z_2)}F^\dagger\right]F^2,\qquad F^2=i\,XX\ \text{(local)}.$$

Since $Z_1$ anticommutes with $XX$, $FZ_1F^\dagger=Z_1(F^\dagger)^2=-iZ_1XX=Y\otimes X$; similarly $FZ_2F^\dagger=X\otimes Y$. The bracket is $e^{i(\beta\,Y\otimes X+\kappa\,X\otimes Y)}$. Conjugating qubit 2 by $S_g=\mathrm{diag}(1,i)$, which maps $X\to Y$ and $Y\to-X$, gives $N(-\kappa,\beta,0)$. The moves above keep a zero coordinate, so $c=0$.

In invariants, at most two CNOTs suffice if and only if $G_1$ is real **and** nonnegative. If $c=0$, $G_1=C^2\ge0$. If $c\ne0$, then $S\ne0$, so real $G_1$ requires $C=0$ and $G_1=-S^2<0$. SWAP has $G_1=-1$.

**Circuits.** For one CNOT,

$$N(\tfrac\pi4,0,0)=e^{-i\pi/4}H_1(e^{i\pi Z/4}\otimes e^{i\pi X/4})C_{12}H_1 .$$

For two, $C_{12}X_1C_{12}=XX$ and $C_{12}Z_2C_{12}=ZZ$ give

$$N(a,0,b)=C_{12}(e^{iaX}\otimes e^{ibZ})C_{12};$$

conjugation by $g\otimes g$, $g=(Y+Z)/\sqrt2$, yields $N(a,b,0)$.

For three, take

$$W=C_{21}(e^{i\theta Z}\otimes e^{i\phi Y})C_{12}(1\otimes e^{i\lambda Y})C_{21}.$$

Use $C_{12}Y_2=Z_1Y_2C_{12}$ to move the last rotation left, and $C_{12}C_{21}=C_{21}\,\mathrm{SWAP}$, which follows from $\mathrm{SWAP}=C_{21}C_{12}C_{21}$:

$$W=C_{21}e^{i(\theta Z_1+\phi Y_2+\lambda Z_1Y_2)}C_{21}\,\mathrm{SWAP}.$$

Conjugation by $C_{21}$ maps $Z_1\to ZZ$ and $Y_2\to X\otimes Y$, hence $Z_1Y_2\to(ZX)\otimes(ZY)=(iY)\otimes(-iX)=Y\otimes X$. With $S_g$ on qubit 2, written $S_{g2}$,

$$W=S_{g2}N(\phi,-\lambda,\theta)S_{g2}^\dagger\,\mathrm{SWAP}=S_{g2}N(\phi,-\lambda,\theta)\,\mathrm{SWAP}\,S_{g1}^\dagger .$$

On triplets $XX+YY+ZZ=1$ and on the singlet it is $-3$, so $\mathrm{SWAP}=e^{-i\pi/4}N(\frac\pi4,\frac\pi4,\frac\pi4)$. Therefore

$$N(a,b,c)=e^{i\pi/4}S_{g2}^\dagger WS_{g1},\quad \theta=c-\tfrac\pi4,\ \phi=a-\tfrac\pi4,\ \lambda=\tfrac\pi4-b .$$

## Pseudocode and cost

```
U <- U / exp(i arg(det U)/4);  M <- Q^dag U Q;  m <- M^T M
for theta in {0, pi/13, ..., 12 pi/13}:
    P <- eigenvectors(cos(theta) Re m + sin(theta) Im m)
    keep P with least off-diagonal norm of P^T m P
make det P = 1;  delta <- arg(diag(P^T m P))/2
add a multiple of pi to delta_1 so that sum(delta) = 0
O <- M P exp(-i delta);  (a,b,c) <- equation (2)
L <- Q O Q^dag;  R <- Q P^T Q^dag
reduce (a,b,c) to the chamber, updating L and R
split L and R into one-qubit factors
if   |a|,|b|,|c| < tol:         count <- 0
elif |a-pi/4|,|b|,|c| < tol:    count <- 1
elif |c| < tol:                 count <- 2
else:                           count <- 3
```

The cost per gate is constant: 13 real symmetric $4\times4$ eigenproblems, two $4\times4$ singular value decompositions and a few products.

## Worked example

Let $U=e^{-iH}$ with

$$H=0.6\,XX+0.4\,YY+0.3\,ZZ+0.5\,Z_1+0.2\,X_2 .$$

The one-qubit terms do not commute with the whole coupling, so they cannot simply be stripped off. The half phases are $\delta=(-0.635013,-0.492199,-0.102346,1.229558)$, and (2) gives

$$a=\tfrac12(-0.635013-0.492199)=-0.563606,$$

with $b=0.368680$ and $c=0.297273$. All magnitudes are below $\pi/4=0.785398$ and already ordered. One flip of $a$ and $c$ gives the chamber point

$$(a,b,c)=(0.563606,\ 0.368680,\ -0.297273).$$

Without the fields it would be $(0.6,0.4,-0.3)$. Since $c\ne0$, three CNOTs are needed, with $\theta=-1.082671$, $\phi=-0.221792$, $\lambda=0.416719$.

The invariants give a second route. From $G_1=-0.04644-0.17904i$ and $G_2=-0.163175$, $|G_1|=0.18497$, so, with unrounded values carried through, $e_1=1.58159$, $e_2=0.76655$, $e_3=0.11570$. The roots $0.815805,0.452035,0.313748$ reproduce the magnitudes, and $\mathrm{Im}\,G_1<0$ makes $c$ negative. The local factors in the numerical output satisfy $B_j=A_j^T$, consistent with $U=U^T$ for this real symmetric $H$.

Among standard gates, $\sqrt{\mathrm{SWAP}}$ (triplet phase 1, singlet phase $i$) and its inverse sit at $(\pi/8,\pi/8,\mp\pi/8)$. They differ only in the sign of $c$, so discarding that sign would merge two inequivalent gates.

## Stability and failure modes

**Real part alone.** For a randomly dressed $N(0.5,0.2,0)$, diagonalising $\mathrm{Re}\,m$ left an off-diagonal norm of 0.935 in $m$; the 13-angle scan left $1.2\times10^{-15}$. Over 150 random gates the largest Frobenius-norm error of the rebuilt gate was $1.8\times10^{-15}$.

**Deciding on invariants.** Near the identity $|\mathrm{Im}\sqrt{G_1}|=|S|\approx8ab|c|$. At $a=b=c=10^{-5}$ this is $8\times10^{-15}$, so a trace test with tolerance $10^{-12}$ reports two CNOTs. The same blindness appears for any $a$ when $b$ and $c$ are both small, since then $|S|\approx4b|c|\sin2a$. The eigenphases still return $c=1.000000\times10^{-5}$ and count three. Decide on coordinates.

**The cubic.** It agreed with the eigenphase route to $8.7\times10^{-13}$ rad on the 150 random gates, but coincident roots are ill-conditioned. At SWAP, $(t-1)^3=0$; a coefficient error of $10^{-16}$ can move a root by about $5\times10^{-6}$, and since $1-p=\cos^22a$, $a$ by about $10^{-3}$ rad. This is an estimate of sensitivity, not a measured error. A simple root near 1 also loses about half the digits: on the face $a=\pi/4$, the same relation $1-p=\cos^22a$ turns a rounding error in $p$ into an error of order $10^{-8}$ rad in $a$.

**Tolerance.** The exact count is discontinuous: an arbitrarily small $c\ne0$ raises it from two to three. Dropping $c$ at fixed $a,b$ and local factors gives a gate $V$ with

$$\tfrac14|\mathrm{tr}\,U^\dagger V|=\tfrac14|\mathrm{tr}\,e^{-ic\,ZZ}|=|\cos c| ,$$

and operator-norm error $2|\sin(c/2)|\approx|c|$. So a tolerance of $10^{-9}$ on $c$ costs at most about $10^{-9}$ in the gate.

In the example $\cos c=0.956139$. A search over all two-CNOT circuits from ten random starts found the same best overlap. That no two-CNOT circuit does better for a general gate is a conjecture here.

**Real hardware.** Free, perfect one-qubit gates and a native CNOT are idealisations; another native entangler can change the count. If errors are small, independent and add in process infidelity, dropping $c$ pays when $\sin^2c$ is below the infidelity of the CNOT saved. For rough CNOT process infidelities of $10^{-3}$ to $10^{-2}$ (for two qubits the process infidelity is $5/4$ of the average gate infidelity), that means $|c|$ below about 0.03 to 0.1 rad. The example has $\sin^2c=0.086$, so there the third CNOT is worth keeping. The rule is for a single use. The error from dropping $c$ is coherent and the same each time, so it is not independent when the gate is repeated: for $N(a,b,c)^n$ the infidelity is $\sin^2(nc)$. At $c=0.05$ and CNOT infidelity $0.005$, one use costs $0.0025$, but five uses cost $0.061$ against $0.025$ saved. These figures are for repeats with no one-qubit gates in between; with local factors the build-up depends on those factors and can be much smaller.

## Calculated quantities

```
EXAMPLE U=exp(-iH); angles in rad, all else dimensionless
couplings XX,YY,ZZ: [0.6 0.4 0.3]  fields Z1,X2: 0.5 0.2
U row 1: +0.66542-0.69801i -0.09002-0.13422i -0.10296+0.00593i -0.05588-0.17355i
U row 2: -0.09002-0.13422i +0.52378-0.24726i +0.23606-0.75612i -0.10308-0.01843i
U row 3: -0.10296+0.00593i +0.23606-0.75612i +0.28769+0.50399i +0.08161-0.13599i
U row 4: -0.05588-0.17355i -0.10308-0.01843i +0.08161-0.13599i +0.94496+0.19412i
eigenphases of m (rad): -1.270026 -0.984398 -0.204692 +2.459116
half phases delta, sum 0 (rad): -0.635013 -0.492199 -0.102346 +1.229558
raw a,b,c (rad): -0.563606 +0.368680 +0.297273
chamber a,b,c (rad): +0.563606 +0.368680 -0.297273
chamber a,b,c (units of pi): +0.179401 +0.117354 -0.094625
a,b,c without the fields (rad): +0.600000 +0.400000 -0.300000
G1: -0.04644-0.17904i  G2: -0.163175
cubic e1,e2,e3: +1.581588 +0.766554 +0.115702
cubic roots sin^2(2a),sin^2(2b),sin^2(2c): +0.815805 +0.452035 +0.313748
a,b,c from cubic (rad): +0.563606 +0.368680 -0.297273
global phase alpha (rad): -3.141593
A1 (11,12,21,22): -0.01257-0.01046i +0.30656+0.95171i -0.30656+0.95171i -0.01257+0.01046i
A2 (11,12,21,22): -0.02564-0.10930i -0.99210-0.05600i +0.99210-0.05600i -0.02564+0.10930i
B1 (11,12,21,22): -0.01257-0.01046i -0.30656+0.95171i +0.30656+0.95171i -0.01257+0.01046i
B2 (11,12,21,22): -0.02564-0.10930i +0.99210-0.05600i -0.99210-0.05600i -0.02564+0.10930i
CNOT count of example: 3
circuit theta,phi,lambda (rad): -1.082671 -0.221792 +0.416719
residual norm: KAK 6.0e-16, circuit 5.7e-16
overlap with c dropped: 0.95613896; cos c: 0.95613896
best overlap found, 2 CNOTs, 10 starts: 0.95613896
best overlap found, controlled-S, 1 CNOT, 6 starts: 0.923880
GATE: a,b,c (units of pi) | G1 | G2 | CNOTs
identity: 0.0000 0.0000 0.0000 | +1.00000+0.00000i | +3.0000 | 0
CNOT: 0.2500 0.0000 0.0000 | +0.00000+0.00000i | +1.0000 | 1
CZ: 0.2500 0.0000 0.0000 | +0.00000+0.00000i | +1.0000 | 1
controlled-S: 0.1250 0.0000 0.0000 | +0.50000+0.00000i | +2.0000 | 2
iSWAP: 0.2500 0.2500 0.0000 | +0.00000+0.00000i | -1.0000 | 2
sqrt(SWAP): 0.1250 0.1250 -0.1250 | +0.00000-0.25000i | +0.0000 | 3
inverse sqrt(SWAP): 0.1250 0.1250 0.1250 | +0.00000+0.25000i | -0.0000 | 3
SWAP: 0.2500 0.2500 0.2500 | -1.00000+0.00000i | -3.0000 | 3
Fourier(4): 0.2500 0.2500 0.1250 | -0.50000+0.00000i | -2.0000 | 3
NUMERICAL BEHAVIOUR
150 random gates, max residual: KAK 1.8e-15, circuit 1.8e-15
150 random gates, max cubic-KAK difference (rad): 8.7e-13
60 random 2-CNOT circuits, max |c| (rad): 1.1e-16
60 random 3-CNOT circuits, max |c| (rad): 0.3857
off-diagonal of m: Re m only 0.935, 13 angles 1.2e-15
separation factor: bound 0.1205, worst sampled 0.2440
a=b=c=1e-05 rad: |Im sqrt(G1)| 7.9e-15, found c 1.000000e-05 rad
```
